# Is the second-cumulant orientation formula exact for Gaussian angular velocities?: a numerical check

```python
"""
Result under test: for a free classical linear rotor the dipole correlation is
    C1(t) = <u(0).u(t)> = 1 - sqrt(2) x F(x/sqrt(2)),   x = t sqrt(kT/I),
and NOT the second-cumulant expression exp(-x^2) = exp(-kT t^2/I), although
the two body-frame angular-velocity components are exactly Gaussian.
Symbols: u unit axis, I moment of inertia, kT thermal energy, F Dawson function,
Omega0 = sqrt(kT/I), gamma friction rate, K = (Omega0/gamma)^2.
Reduced time is x, reduced frequency is w = omega/Omega0, g = gamma/Omega0.
Hartree atomic units are used for the example.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants, sparse
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse.linalg import expm_multiply
from scipy.special import dawsn

# Rotation generators: (J_a v) = e_a cross v
J = np.array([[[0, 0, 0], [0, 0, -1], [0, 1, 0]],
              [[0, 0, 1], [0, 0, 0], [-1, 0, 0]],
              [[0, -1, 0], [1, 0, 0], [0, 0, 0]]], dtype=float)


def rotor(x):
    return 1 - np.sqrt(2) * x * dawsn(x / np.sqrt(2))


def cumulant(x):
    return np.exp(-x**2)


def spherical_top(x):
    return 1 / 3 + 2 / 3 * (1 - x**2) * np.exp(-x**2 / 2)


def damped_cumulant(x, g, components=2):
    return np.exp(-components * (g * x - 1 + np.exp(-g * x)) / g**2)


# --- Free equation of motion: the axis turns uniformly on a great circle
u_start = np.array([0.0, 0.0, 1.0])
v_start = np.array([0.7, -1.1, 0.0])
path = solve_ivp(lambda t, y: np.r_[y[3:], -(y[3:] @ y[3:]) * y[:3]],
                 (0, 4), np.r_[u_start, v_start], rtol=1e-10, atol=1e-12)
assert abs(path.y[:3, -1] @ u_start
           - np.cos(4 * np.linalg.norm(v_start))) < 1e-7


# --- Gaussian averages of rotation matrices, by quadrature over components
def rotation_average(times, components, order):
    nodes, weights = np.polynomial.hermite_e.hermegauss(order)
    weights = weights / np.sqrt(2 * np.pi)
    omega = np.array(list(itertools.product(nodes, repeat=components)))
    weight = np.prod(np.array(list(itertools.product(
        weights, repeat=components))), axis=1)
    matrices = np.einsum('na,aij->nij', omega, J[:components])
    eigenvalues, vectors = np.linalg.eigh(1j * matrices)
    share = np.abs(vectors[:, 2, :])**2
    return np.array([weight @ (share * np.cos(eigenvalues * t)).sum(axis=1)
                     for t in times])


test_times = np.array([0.5, 1.0, 2.0, 3.0])
planar_average = rotation_average(test_times, 1, 40)
rotor_average = rotation_average(test_times, 2, 40)
top_average = rotation_average(test_times, 3, 24)
assert np.allclose(planar_average, np.exp(-test_times**2 / 2), atol=1e-8)
assert np.allclose(rotor_average, rotor(test_times), atol=1e-8)
assert np.allclose(top_average, spherical_top(test_times), atol=1e-5)
assert np.max(np.abs(rotor_average - cumulant(test_times))) > 0.2
for x_long in (10.0, 30.0):
    assert abs(x_long**2 * rotor(x_long) + 1) < 4 / x_long**2


# --- Gaussian pairings of four generators against symbolic moments
def pairings(components):
    totals = np.zeros(3)
    for a, b in itertools.product(range(components), repeat=2):
        A, B = J[a], J[b]
        totals += [(A @ A @ B @ B)[2, 2], (A @ B @ A @ B)[2, 2],
                   (A @ B @ B @ A)[2, 2]]
    return totals


s, z = sp.symbols('s z', positive=True)


def log_quartic(density, fixed_part):
    series = sp.Integer(1)
    for n in (1, 2):
        moment = sp.integrate(s**(2 * n) * density, (s, 0, sp.oo))
        series += ((1 - fixed_part) * (-1)**n * moment * z**(2 * n)
                   / sp.factorial(2 * n))
    expansion = sp.series(sp.log(series), z, 0, 5).removeO()
    return sp.simplify(sp.expand(expansion).coeff(z, 4))


quartic_rotor = log_quartic(s * sp.exp(-s**2 / 2), sp.Integer(0))
quartic_top = log_quartic(sp.sqrt(2 / sp.pi) * s**2 * sp.exp(-s**2 / 2),
                          sp.Rational(1, 3))
pairs_rotor, pairs_top = pairings(2), pairings(3)
commuting_total = 3 * pairs_rotor[0]
assert abs((pairs_rotor.sum() - commuting_total) / 24
           - float(quartic_rotor)) < 1e-12
assert abs((pairs_top.sum() - 3 * pairs_top[0]) / 24
           - float(quartic_top)) < 1e-12


# --- Dielectric loss from oscillatory quadrature of the correlation
def loss_exact(w):
    return np.pi / 2 * w**2 * np.exp(-w**2 / 2)


def loss_cumulant(w):
    return np.sqrt(np.pi) / 2 * w * np.exp(-w**2 / 4)


for w in (0.1, 1.0, 2.0):
    for correlation, loss in ((rotor, loss_exact), (cumulant, loss_cumulant)):
        integral = quad(correlation, 0, np.inf, weight='cos', wvar=w,
                        limlst=200, epsabs=1e-9)[0]
        assert abs(w * integral - loss(w)) < 1e-6
peak_exact, peak_cumulant = [
    minimize_scalar(lambda w: -f(w), bounds=(0.5, 3), method='bounded',
                    options={'xatol': 1e-9}).x
    for f in (loss_exact, loss_cumulant)]
assert abs(peak_exact - np.sqrt(2)) < 1e-5
assert abs(peak_cumulant - np.sqrt(2)) < 1e-5


# --- Langevin rotor: Hermite expansion in the body-frame angular velocity
def damped_correlation(g, stop, count, top_level, components=2):
    size = top_level + 1
    ladder = sparse.diags(np.sqrt(np.arange(1, size)), 1)
    position = ladder + ladder.T
    unit = sparse.identity(size)
    levels = np.add.outer(np.arange(size), np.arange(size)).ravel()
    keep = np.flatnonzero(levels <= top_level)
    generator = sparse.kron(sparse.diags(-g * levels[keep].astype(float)),
                            sparse.identity(3))
    operators = (sparse.kron(position, unit), sparse.kron(unit, position))
    for a in range(components):
        reduced = operators[a].tocsr()[keep][:, keep]
        generator = generator + sparse.kron(reduced, J[a])
    start = np.zeros(3 * len(keep))
    start[2] = 1.0
    return expm_multiply(generator.tocsc(), start, start=0.0, stop=stop,
                         num=count, endpoint=True)[:, 2]


assert abs(damped_correlation(0.0, 2.0, 3, 40)[-1] - rotor(2.0)) < 1e-7
planar_damped = damped_correlation(1.0, 3.0, 4, 30, components=1)
assert np.allclose(planar_damped,
                   damped_cumulant(np.arange(4.0), 1.0, components=1),
                   atol=1e-7)

damped_rows = []
for K, top_level in ((0.01, 12), (0.1, 18), (1.0, 30)):
    g = 1 / np.sqrt(K)
    grid = np.linspace(0, 3 * g + 6, 181)
    values = damped_correlation(g, grid[-1], len(grid), top_level)
    damped_rows.append((K, np.max(np.abs(values - damped_cumulant(grid, g)))))
coarse = damped_correlation(1.0, 9.0, 181, 24)
assert np.max(np.abs(coarse - values)) < 1e-6
assert damped_rows[0][1] < damped_rows[1][1] < damped_rows[2][1]

rate_rows = []
for K in (0.01, 0.0025):
    g = 1 / np.sqrt(K)
    late = damped_correlation(g, 50 / g, 3, 12)
    rate_over_gamma = np.log(late[1] / late[2]) / 25
    rate_rows.append((K, rate_over_gamma / (2 * K)))
    assert abs((rate_over_gamma / (2 * K) - 1) / K - 1) < 4 * K

# --- Laboratory-frame Langevin simulation, no body frame involved
rng = np.random.default_rng(7)
walkers, step, steps = 100000, 0.05, 60


def tangent_noise(axis):
    noise = rng.standard_normal(axis.shape)
    return noise - np.sum(noise * axis, axis=1)[:, None] * axis


def free_flight(axis, velocity, duration):
    speed = np.sqrt(np.sum(velocity**2, axis=1))[:, None]
    c, sn = np.cos(speed * duration), np.sin(speed * duration)
    return axis * c + velocity / speed * sn, velocity * c - axis * speed * sn


axis = rng.standard_normal((walkers, 3))
axis /= np.linalg.norm(axis, axis=1)[:, None]
first_axis = axis.copy()
velocity = tangent_noise(axis)
lab_omega = np.cross(axis, velocity).ravel()
kurtosis_sampled = np.mean(lab_omega**4) / np.mean(lab_omega**2)**2
speed_density = lambda q: q * np.exp(-q**2 / 2)
speed2 = quad(lambda q: q**2 * speed_density(q), 0, np.inf)[0]
speed4 = quad(lambda q: q**4 * speed_density(q), 0, np.inf)[0]
kurtosis = (speed4 / 5) / (speed2 / 3)**2
assert abs(kurtosis_sampled - kurtosis) < 0.2
decay = np.exp(-step)
for _ in range(steps):
    axis, velocity = free_flight(axis, velocity, step / 2)
    velocity = decay * velocity + np.sqrt(1 - decay**2) * tangent_noise(axis)
    axis, velocity = free_flight(axis, velocity, step / 2)
simulated = np.mean(np.sum(axis * first_axis, axis=1))
damped_at_three = damped_correlation(1.0, 3.0, 2, 30)[-1]
# Statistical standard error is about 0.002
assert abs(simulated - damped_at_three) < 0.01

# --- Worked example in atomic units
inertia, thermal = 5.0e5, 1.0e-3
omega0 = np.sqrt(thermal / inertia)
time_unit = 1 / omega0
atomic_time = constants.physical_constants['atomic unit of time'][0]
picosecond = atomic_time / 1e-12
kelvin = constants.physical_constants['hartree-kelvin relationship'][0]
x_zero = brentq(rotor, 1.0, 1.6)
minimum = minimize_scalar(rotor, bounds=(1.5, 3), method='bounded',
                          options={'xatol': 1e-9})
x_min = minimum.x
x_error = brentq(lambda x: cumulant(x) - rotor(x) - 0.01, 0.1, 1.0)
worst = minimize_scalar(lambda x: rotor(x) - cumulant(x), bounds=(0.5, 4),
                        method='bounded', options={'xatol': 1e-9})
peak_thz = peak_exact * omega0 / (2 * np.pi * atomic_time) / 1e12


# --- Real part of the complex quantum correlation, from the rotor sum
def quantum_rotor(t, moment):
    j = np.arange(400)
    boltzmann = np.exp(-j * (j + 1) / (2 * moment * thermal))
    upper = np.exp(-(j + 1) * (j + 2) / (2 * moment * thermal))
    partition = np.sum((2 * j + 1) * boltzmann)
    phase = np.cos(np.multiply.outer(t, (j + 1) / moment))
    return phase @ ((j + 1) * (boltzmann + upper)) / partition


x_grid = np.linspace(0, 6, 301)
quantum_error, quantum_error_light = [
    np.max(np.abs(quantum_rotor(x_grid * np.sqrt(m / thermal), m)
                  - rotor(x_grid))) for m in (inertia, inertia / 10)]
assert quantum_error < 2e-3
assert 5 < quantum_error_light / quantum_error < 15
revival = 2 * np.pi * inertia
assert abs(quantum_rotor(np.array([revival]), inertia)[0] - 1) < 1e-8

weak_g = 0.05
weak_value = damped_correlation(weak_g, x_min, 2, 40)[-1]
vibration = 0.004
stretch_ratio = speed2 * omega0**2 / vibration**2
inertia_change = 1 / (1 - stretch_ratio)**2 - 1

print(f"moment of inertia I = {inertia:.3e} a.u.")
print(f"thermal energy kT = {thermal:.3e} hartree")
print(f"temperature = {thermal * kelvin:.1f} K")
print(f"Omega0 = sqrt(kT/I) = {omega0:.4e} a.u.")
print(f"time unit 1/Omega0 = {time_unit:.1f} a.u.")
print(f"time unit 1/Omega0 = {time_unit * picosecond:.4f} ps")
print("x | exact rotor | exp(-x^2) | spherical top (dimensionless)")
for x in (0.5, 1.0, 1.5, 2.0, 3.0, 5.0):
    print(f"{x:.1f} | {rotor(x):.5f} | {cumulant(x):.5f} | "
          f"{spherical_top(x):.5f}")
print(f"error reaches 0.01 at x = {x_error:.4f}")
print(f"error reaches 0.01 at t = {x_error * time_unit:.0f} a.u.")
print(f"exact zero at x = {x_zero:.4f}")
print(f"exact zero at t = {x_zero * time_unit:.0f} a.u.")
print(f"exact zero at t = {x_zero * time_unit * picosecond:.4f} ps")
print(f"cumulant value at exact zero = {cumulant(x_zero):.4f}")
print(f"exact minimum at x = {x_min:.4f}")
print(f"exact minimum at t = {x_min * time_unit:.0f} a.u.")
print(f"exact minimum at t = {x_min * time_unit * picosecond:.4f} ps")
print(f"exact minimum value = {minimum.fun:.4f}")
print(f"cumulant value at exact minimum = {cumulant(x_min):.4f}")
print(f"largest |exact - cumulant| = {-worst.fun:.4f} at x = {worst.x:.4f}")
print("pairings aabb, abab, abba (rotor) = "
      + ", ".join(f"{p:.0f}" for p in pairs_rotor))
print(f"pairing sum = {pairs_rotor.sum():.0f}; "
      f"if commuting = {commuting_total:.0f}")
print(f"x^4 coefficient of ln C1, rotor = {quartic_rotor}")
print(f"x^4 coefficient of ln C1, spherical top = {quartic_top}")
print(f"lab-frame kurtosis of rotor omega = {kurtosis:.3f}")
print(f"loss at w=0.1: exact = {loss_exact(0.1):.5f}, "
      f"cumulant = {loss_cumulant(0.1):.5f}")
print(f"loss peak w: exact = {peak_exact:.4f}, cumulant = {peak_cumulant:.4f}")
print(f"loss peak height: exact = {loss_exact(peak_exact):.4f}, "
      f"cumulant = {loss_cumulant(peak_cumulant):.4f}")
print(f"loss peak frequency = {peak_thz:.4f} THz")
for K, difference in damped_rows:
    print(f"K = {K:.2f}: largest damped-formula error = {difference:.5f}")
for K, ratio in rate_rows:
    print(f"K = {K:.4f}: true rate / cumulant rate = {ratio:.6f}")
print(f"K = 1, x = 3: Hermite = {damped_at_three:.4f}, "
      f"simulation = {simulated:.4f}")
print(f"K = 1, x = 3: damped cumulant = {damped_cumulant(3.0, 1.0):.4f}")
print(f"quantum correction to real part, x up to 6: at most {quantum_error:.2e}")
print(f"quantum revival time = {revival * picosecond:.2f} ps")
print(f"weak friction gamma/Omega0 = {weak_g:.2f}")
print(f"C1 at free minimum with weak friction = {weak_value:.4f}")
print(f"chosen vibrational quantum = {vibration:.4f} hartree")
print(f"centrifugal relative change of I = {inertia_change:.2e}")
print("verified")
```

Printed output:

```
moment of inertia I = 5.000e+05 a.u.
thermal energy kT = 1.000e-03 hartree
temperature = 315.8 K
Omega0 = sqrt(kT/I) = 4.4721e-05 a.u.
time unit 1/Omega0 = 22360.7 a.u.
time unit 1/Omega0 = 0.5409 ps
x | exact rotor | exp(-x^2) | spherical top (dimensionless)
0.5 | 0.76983 | 0.77880 | 0.77458
1.0 | 0.27522 | 0.36788 | 0.33333
1.5 | -0.12820 | 0.10540 | 0.06279
2.0 | -0.27998 | 0.01832 | 0.06266
3.0 | -0.17950 | 0.00012 | 0.27409
5.0 | -0.04623 | 0.00000 | 0.33327
error reaches 0.01 at x = 0.5149
error reaches 0.01 at t = 11513 a.u.
exact zero at x = 1.3069
exact zero at t = 29224 a.u.
exact zero at t = 0.7069 ps
cumulant value at exact zero = 0.1812
exact minimum at x = 2.1241
exact minimum at t = 47497 a.u.
exact minimum at t = 1.1489 ps
exact minimum value = -0.2847
cumulant value at exact minimum = 0.0110
largest |exact - cumulant| = 0.2983 at x = 2.0147
pairings aabb, abab, abba (rotor) = 4, 2, 2
pairing sum = 8; if commuting = 12
x^4 coefficient of ln C1, rotor = -1/6
x^4 coefficient of ln C1, spherical top = -1/12
lab-frame kurtosis of rotor omega = 3.600
loss at w=0.1: exact = 0.01563, cumulant = 0.08840
loss peak w: exact = 1.4142, cumulant = 1.4142
loss peak height: exact = 1.1557, cumulant = 0.7602
loss peak frequency = 0.4161 THz
K = 0.01: largest damped-formula error = 0.00365
K = 0.10: largest damped-formula error = 0.03298
K = 1.00: largest damped-formula error = 0.13653
K = 0.0100: true rate / cumulant rate = 1.010276
K = 0.0025: true rate / cumulant rate = 1.002517
K = 1, x = 3: Hermite = -0.0641, simulation = -0.0647
K = 1, x = 3: damped cumulant = 0.0166
quantum correction to real part, x up to 6: at most 4.17e-04
quantum revival time = 75.99 ps
weak friction gamma/Omega0 = 0.05
C1 at free minimum with weak friction = -0.2699
chosen vibrational quantum = 0.0040 hartree
centrifugal relative change of I = 5.00e-04
verified
```
